# Logarithmic relaxation of asymmetric double wells and its barrier-set time limits: test program

```python
# Result under test: independent asymmetric double wells with a flat barrier
# density on [vmin, vmax] relax as
#   X(t) = N {1 - (kT/W) [ln(k_fast t) + gamma + L]},  W = vmax - vmin,
# between corner times exp(-gamma-L)/k_fast and exp(-gamma-L)/k_slow.
# X: mean excess population of the upper well; N: its initial value.
# k_fast, k_slow: NU0 exp(-vmin/kT), NU0 exp(-vmax/kT).
# a = 1 + exp(-D/kT), D: asymmetry; L: excess-weighted mean of ln a.
# Barriers are measured from the upper well. Energies in eV, times in s.
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.special import exp1

KB = const.k / const.e
NU0 = 1.0e13
T_BATH, T_FROZEN = 300.0, 900.0
VMIN, VMAX, DMAX = 0.6, 1.4, 0.2
KAPPA = 0.2          # activation-energy rise per unit of relaxed population
GAMMA = np.euler_gamma


def hop_rates(barrier, asym, temp):
    """Rates upper -> lower and lower -> upper."""
    kt = KB * temp
    return NU0 * np.exp(-barrier / kt), NU0 * np.exp(-(barrier + asym) / kt)


def well_sum(t, vmin=VMIN, vmax=VMAX, temp=T_BATH):
    """Mean excess population from an explicit sum over double wells."""
    nv, nd = 4000, 200
    v = vmin + (vmax - vmin) * (np.arange(nv) + 0.5) / nv
    d = DMAX * (np.arange(nd) + 0.5) / nd
    down, up = hop_rates(v[:, None], d[None, :], temp)
    p_start = 1 / (1 + np.exp(d / (KB * T_FROZEN)))
    p_end = up / (up + down)
    return np.mean((p_start - p_end) * np.exp(-(up + down) * t))


def sum_slope(t, h=0.01):
    """-dX/d ln t by central difference of the explicit sum."""
    return (well_sum(t * np.exp(-h)) - well_sum(t * np.exp(h))) / (2 * h)


nodes, weights = np.polynomial.legendre.leggauss(40)
D_NODES = 0.5 * DMAX * (nodes + 1)


def excess(d, temp):
    return 0.5 * (np.tanh(d / (2 * KB * temp))
                  - np.tanh(d / (2 * KB * T_FROZEN)))


def asym_mean(values):
    """Average over uniformly distributed asymmetries."""
    return np.sum(0.5 * weights * values)


def log_parameters(temp):
    n = excess(D_NODES, temp)
    a = 1 + np.exp(-D_NODES / (KB * temp))
    total = asym_mean(n)
    return total, asym_mean(n * np.log(a)) / total


def corner_formula(vmin, vmax, temp):
    offset = log_parameters(temp)[1]
    base = np.exp(-GAMMA - offset) / NU0
    return (base * np.exp(vmin / (KB * temp)),
            base * np.exp(vmax / (KB * temp)))


def corner_from_sum(vmin, vmax, temp):
    """Extend the mid-window line of the explicit sum to both plateaus."""
    middle = 0.5 * (vmin + vmax) / (KB * temp) - np.log(NU0)
    l1, l2 = middle - 3, middle + 3
    x0 = well_sum(0.0, vmin, vmax, temp)
    x1 = well_sum(np.exp(l1), vmin, vmax, temp)
    x2 = well_sum(np.exp(l2), vmin, vmax, temp)
    s = (x2 - x1) / (l2 - l1)
    return np.exp(l1 + (x0 - x1) / s), np.exp(l1 - x1 / s)


kt = KB * T_BATH
width = VMAX - VMIN
k_fast = NU0 * np.exp(-VMIN / kt)
k_slow = NU0 * np.exp(-VMAX / kt)
n_node = excess(D_NODES, T_BATH)
a_node = 1 + np.exp(-D_NODES / kt)
N, L = log_parameters(T_BATH)
plateau = N * kt / width


def log_law(t):
    return N * (1 - kt / width * (np.log(k_fast * t) + GAMMA + L))


# One double well: matrix exponential against the relaxation formula
for asym in (0.0, 0.1, 0.2):
    down, up = hop_rates(0.8, asym, T_BATH)
    p0 = 1 / (1 + np.exp(asym / (KB * T_FROZEN)))
    generator = np.array([[-down, up], [down, -up]])
    for scaled in (0.3, 1.0, 4.0):
        t = scaled / down
        p = (expm(generator * t) @ np.array([p0, 1 - p0]))[0]
        a = 1 + np.exp(-asym / kt)
        formula = (1 / (1 + np.exp(asym / kt))
                   + excess(asym, T_BATH) * np.exp(-a * scaled))
        assert abs(p - formula) < 1e-10
        if asym == 0.0:
            assert abs(p - 0.5) < 1e-10

# Explicit sum against exponential-integral form, slope and error bound
times = np.array([1e-6, 1e-3, 1.0, 1e3, 1e6, 1e9, 1e12])
x_sum = np.array([well_sum(t) for t in times])
slopes = np.array([sum_slope(t) for t in times])
assert abs(well_sum(0.0) - N) < 5e-6
for t, x, slope in zip(times, x_sum, slopes):
    closed = kt / width * asym_mean(
        n_node * (exp1(a_node * k_slow * t) - exp1(a_node * k_fast * t)))
    assert abs(x - closed) < 5e-6
    window = kt / width * asym_mean(
        n_node * (np.exp(-a_node * k_slow * t)
                  - np.exp(-a_node * k_fast * t)))
    assert abs(slope - window) < 3e-4 * plateau
    bound = plateau * (2 * k_slow * t
                       + np.exp(-k_fast * t) / (k_fast * t))
    assert abs(x - log_law(t)) <= bound + 5e-6
# The logarithm must fail well outside the window
assert abs(x_sum[0] - log_law(times[0])) > 0.05 * N
assert abs(x_sum[-1] - log_law(times[-1])) > 0.05 * N

# Sufficient window for a slope within five percent of the plateau
eps = 0.05
t_low = np.log(1 / eps) / k_fast
t_high = -np.log(1 - eps) / (2 * k_slow)
for t in np.geomspace(t_low, t_high, 7):
    assert sum_slope(t) / plateau > 1 - eps - 3e-4
assert sum_slope(t_low / 1.5) / plateau < 1 - eps
assert sum_slope(3 * t_high) / plateau < 1 - eps

# Early linear law and late tail
t_early = 1e-3 / k_fast
early = well_sum(0.0) - well_sum(t_early)
early_formula = (kt / width * asym_mean(n_node * a_node)
                 * (k_fast - k_slow) * t_early)
assert abs(early / early_formula - 1) < 1e-3
t_late = 20 / k_slow
y = a_node * k_slow * t_late
late_formula = kt / width * asym_mean(n_node * np.exp(-y) / y)
late_ratio = well_sum(t_late) / late_formula
# The first omitted term of the asymptotic series is of relative size 1/20
assert 0.94 < late_ratio < 1.0

# Which barrier limit controls which corner, and the effect of heating
cases = {"reference": (VMIN, VMAX, T_BATH),
         "vmin +0.1 eV": (VMIN + 0.1, VMAX, T_BATH),
         "vmax -0.1 eV": (VMIN, VMAX - 0.1, T_BATH),
         "400 K": (VMIN, VMAX, 400.0)}
corners = {}
for name, case in cases.items():
    corners[name] = corner_from_sum(*case)
    expected = corner_formula(*case)
    for found, wanted in zip(corners[name], expected):
        assert abs(np.log(found / wanted)) < 5e-3
ref = corners["reference"]
assert abs(np.log(corners["vmin +0.1 eV"][1] / ref[1])) < 5e-3
assert abs(np.log(corners["vmax -0.1 eV"][0] / ref[0])) < 5e-3

# A broad Gaussian barrier density: the slope follows the local density
center, sigma, asym_g = 1.0, 0.15, 0.1
v_grid = np.linspace(0.0, 2.0, 20001)


def density(v):
    return (np.exp(-0.5 * ((v - center) / sigma) ** 2)
            / (sigma * np.sqrt(2 * np.pi)))


def gaussian_decay(t):
    down, up = hop_rates(v_grid, asym_g, T_BATH)
    return np.sum(density(v_grid) * np.exp(-(down + up) * t)) * (
        v_grid[1] - v_grid[0])


a_g = 1 + np.exp(-asym_g / kt)
t_peak = np.exp(center / kt - GAMMA) / (a_g * NU0)
gauss_rows = []
for t in (1.0, t_peak, 1e6):
    h = 0.01
    direct = (gaussian_decay(t * np.exp(-h))
              - gaussian_decay(t * np.exp(h))) / (2 * h)
    v_bar = kt * (np.log(a_g * NU0 * t) + GAMMA)
    z = (v_bar - center) / sigma
    leading = kt * density(v_bar)
    corrected = leading * (1 + np.pi**2 / 12 * (kt / sigma)**2 * (z*z - 1))
    # Omitted higher moments are a few parts per thousand of the peak
    assert abs(direct - corrected) < 0.006 * kt * density(center)
    if t == t_peak:
        assert abs(direct - corrected) < 0.2 * abs(direct - leading)
    gauss_rows.append((t, v_bar, direct, corrected))
assert gauss_rows[0][2] < 0.8 * gauss_rows[2][2]

# Resistance drift
resistance = np.exp(KAPPA * (N - x_sum) / kt)
drift_sum = np.log(resistance[4] / resistance[2]) / np.log(1e6)
drift_formula = KAPPA * N / width
assert abs(drift_sum / drift_formula - 1) < 1e-3
assert abs(resistance[-1] / np.exp(KAPPA * N / kt) - 1) < 1e-4

print(f"bath, frozen-in temperature: {T_BATH:.0f}, {T_FROZEN:.0f} K")
print(f"thermal energy kT: {kt:.6f} eV")
print(f"attempt frequency: {NU0:.1e} 1/s")
print(f"barrier limits and width: {VMIN}, {VMAX}, {width:.1f} eV")
print(f"largest asymmetry; kappa: {DMAX}; {KAPPA} eV")
print(f"k_fast, k_slow: {k_fast:.4e}, {k_slow:.4e} 1/s")
print(f"1/k_fast, 1/k_slow: {1/k_fast:.4e}, {1/k_slow:.4e} s")
print(f"initial mean excess N: {N:.5f} (no unit)")
print(f"offset L: {L:.5f} (no unit)")
print(f"kT/W: {kt/width:.6f} (no unit)")
t_on, t_off = corner_formula(VMIN, VMAX, T_BATH)
print(f"corner times, formula: {t_on:.4e}, {t_off:.4e} s")
print(f"late corner, converted: {t_off/const.Julian_year:.1f} years")
print(f"decades between corners: {np.log10(t_off/t_on):.3f}")
print(f"5 percent slope window: {t_low:.4e} to {t_high:.4e} s")
print(f"decades in that window: {np.log10(t_high/t_low):.3f}")
print("t (s) | X/N sum | X/N log law | slope/plateau | R/R(0)")
for t, x, s, r in zip(times, x_sum, slopes, resistance):
    print(f"{t:.0e} | {x/N:.5f} | {log_law(t)/N:.5f} | "
          f"{s/plateau:.4f} | {r:.4f}")
print("corner times from explicit sums: start (s), end (s)")
for name, pair in corners.items():
    print(f"{name}: {pair[0]:.4e}, {pair[1]:.4e}")
print(f"late tail, sum/asymptote at k_slow t = 20: {late_ratio:.4f}")
print(f"Gaussian center, deviation, asymmetry: "
      f"{center}, {sigma}, {asym_g} eV")
print("t (s) | sampled barrier (eV) | slope sum | slope formula")
for t, v_bar, direct, corrected in gauss_rows:
    print(f"{t:.3e} | {v_bar:.4f} | {direct:.5f} | {corrected:.5f}")
print(f"drift exponent, sum from 1 s to 1e6 s: {drift_sum:.5f}")
print(f"drift exponent, formula: {drift_formula:.5f}")
print(f"total resistance factor: {np.exp(KAPPA*N/kt):.4f}")
print("finished without a failed check")
```

Running it gives:

```
bath, frozen-in temperature: 300, 900 K
thermal energy kT: 0.025852 eV
attempt frequency: 1.0e+13 1/s
barrier limits and width: 0.6, 1.4, 0.8 eV
largest asymmetry; kappa: 0.2; 0.2 eV
k_fast, k_slow: 8.3261e+02, 3.0272e-11 1/s
1/k_fast, 1/k_slow: 1.2010e-03, 3.3034e+10 s
initial mean excess N: 0.15089 (no unit)
offset L: 0.08534 (no unit)
kT/W: 0.032315 (no unit)
corner times, formula: 6.1917e-04, 1.7030e+10 s
late corner, converted: 539.7 years
decades between corners: 13.439
5 percent slope window: 3.5980e-03 to 8.4722e+08 s
decades in that window: 11.372
t (s) | X/N sum | X/N log law | slope/plateau | R/R(0)
1e-06 | 0.99998 | 1.20773 | 0.0009 | 1.0000
1e-03 | 0.97613 | 0.98451 | 0.5962 | 1.0283
1e+00 | 0.76129 | 0.76128 | 1.0000 | 1.3214
1e+03 | 0.53807 | 0.53806 | 1.0000 | 1.7147
1e+06 | 0.31484 | 0.31484 | 1.0000 | 2.2251
1e+09 | 0.09268 | 0.09161 | 0.9673 | 2.8840
1e+12 | 0.00000 | -0.13161 | 0.0000 | 3.2135
corner times from explicit sums: start (s), end (s)
reference: 6.1916e-04, 1.7030e+10
vmin +0.1 eV: 2.9629e-02, 1.7031e+10
vmax -0.1 eV: 6.1913e-04, 3.5590e+08
400 K: 1.8210e-06, 2.1889e+04
late tail, sum/asymptote at k_slow t = 20: 0.9540
Gaussian center, deviation, asymmetry: 1.0, 0.15, 0.1 eV
t (s) | sampled barrier (eV) | slope sum | slope formula
1.000e+00 | 0.7893 | 0.02611 | 0.02625
3.464e+03 | 1.0000 | 0.06717 | 0.06708
1.000e+06 | 1.1465 | 0.04276 | 0.04264
drift exponent, sum from 1 s to 1e6 s: 0.03772
drift exponent, formula: 0.03772
total resistance factor: 3.2135
finished without a failed check
```
